# Effective Spin-Valley Degeneracy in Monolayer MoS2 and WSe2: verification in Python

```python
"""Effective spin-valley degeneracy of nondegenerate carriers at K and K'.

Result under test: n = g_eff * N1 * exp(eta), g_eff = 2*(1 + exp(-split/kT)).
n     sheet density of carriers
N1    m*kT/(2*pi*hbar^2), effective density of one spin in one valley
eta   Fermi energy measured into the band from the nearer pair edge, over kT
split spin-orbit distance between the two pairs of spin-valley states
Independent road: diagonalize the four-state Hamiltonian and sum Fermi
occupations over a grid of k-points. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

K_B = const.k / const.e
H2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
PER_CM2 = 1e14                                           # nm^-2 to cm^-2
T = 300.0
KT = K_B * T

one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)

# Which valley-diagonal terms survive time reversal and the mirror?
reversal = np.kron(sx, 1j * sy)      # exchanges valleys, reverses spin
mirror = np.kron(one, 1j * sz)       # keeps valleys, acts on spin
allowed = []
for valley_name, valley in (("1", one), ("tz", sz)):
    for spin_name, spin in (("1", one), ("sx", sx), ("sy", sy), ("sz", sz)):
        term = np.kron(valley, spin)
        even_t = np.allclose(reversal @ term.conj() @ reversal.conj().T, term)
        even_m = np.allclose(mirror @ term @ mirror.conj().T, term)
        if even_t and even_m:
            allowed.append((valley_name, spin_name))
assert allowed == [("1", "1"), ("tz", "sz")]


def grid_densities(masses, split, eta, holes=False):
    """Densities (cm^-2) of near and far pairs from a sum over k-points."""
    levels = np.linalg.eigvalsh(0.5 * split * np.kron(sz, sz))
    if holes:
        levels = levels[::-1]
    assert abs(levels[0] - levels[1]) < 1e-12
    assert abs(levels[2] - levels[3]) < 1e-12
    sign = -1.0 if holes else 1.0
    fermi = levels[0] + sign * eta * KT
    k_thermal = np.sqrt(KT * max(masses) / H2_2M)
    step = k_thermal / 10
    k = step * np.arange(-90, 91)
    k_squared = k[:, None]**2 + k[None, :]**2
    result = []
    for pair in (0, 1):
        total = 0.0
        for level in levels[2 * pair:2 * pair + 2]:
            energy = level + sign * H2_2M * k_squared / masses[pair]
            # filled states for electrons, empty states for holes
            total += expit(-sign * (energy - fermi) / KT).sum()
        result.append(total * step**2 / (2 * np.pi)**2 * PER_CM2)
    return np.array(result)


def single_state_density(mass):
    return mass * KT / (4 * np.pi * H2_2M) * PER_CM2


def g_effective(split, temperature=T, mass_ratio=1.0):
    return 2 * (1 + mass_ratio * np.exp(-split / (K_B * temperature)))


def fermi_pairs(mass, split, eta):
    prefactor = 2 * single_state_density(mass)
    return prefactor * np.array([np.log1p(np.exp(eta)),
                                 np.log1p(np.exp(eta - split / KT))])


# name, splitting, near and far pair masses (rough), holes?
materials = [("MoS2 electrons", 0.003, 0.43, 0.46, False),
             ("WSe2 holes", 0.46, 0.36, 0.54, True)]

print(f"temperature = {T:.0f} K, kT = {1e3 * KT:.3f} meV")
for name, split, mass, far_mass, holes in materials:
    g = g_effective(split)
    n1 = single_state_density(mass)
    boltzmann = np.exp(-split / KT)
    eta = -10.0
    near, far = grid_densities((mass, mass), split, eta, holes)
    assert abs((near + far) / (n1 * np.exp(eta)) / g - 1) < 1e-4
    assert abs(far / near / boltzmann - 1) < 1e-4
    near_u, far_u = grid_densities((mass, far_mass), split, eta, holes)
    ratio = far_mass / mass
    assert abs(far_u / near_u / (ratio * boltzmann) - 1) < 1e-4
    g_unequal = g_effective(split, mass_ratio=ratio)
    assert abs((near_u + far_u) / (n1 * np.exp(eta)) / g_unequal - 1) < 1e-4

    print(f"{name}: splitting = {1e3 * split:.0f} meV, "
          f"splitting/kT = {split / KT:.4f}")
    print(f"  Boltzmann factor = {boltzmann:.4g}")
    print(f"  g_eff = {g:.4f}, g_eff - 2 = {2 * boltzmann:.3g}")
    print(f"  share of carriers in far pair = {100 * far / (near + far):.3g} %")
    print(f"  near-pair mass = {mass:.2f} m0, N1 = {n1:.3e} cm^-2")
    print(f"  g_eff*N1 = {g * n1:.3e} cm^-2")
    print(f"  far-pair mass {far_mass:.2f} m0: g_eff = {g_unequal:.4f}, "
          f"g_eff - 2 = {2 * ratio * boltzmann:.3g}")

    for density in (1e11, 1e12, 1e13):
        eta_n = brentq(lambda x: fermi_pairs(mass, split, x).sum() / density
                       - 1, -30, 30, xtol=1e-12)
        pairs = fermi_pairs(mass, split, eta_n)
        summed = grid_densities((mass, mass), split, eta_n, holes)
        assert np.allclose(pairs, summed, rtol=1e-6, atol=0)
        eta_b = np.log(density / (g * n1))
        excess = g * n1 * np.exp(eta_n) / density
        print(f"  n = {density:.0e} cm^-2: Fermi energy into band = "
              f"{1e3 * KT * eta_n:.1f} meV (Boltzmann {1e3 * KT * eta_b:.1f})")
        print(f"    Boltzmann n/true n = {excess:.3f}, "
              f"2(1 + far/near) = {2 * (1 + pairs[1] / pairs[0]):.3f}")

# Fermi-energy error from a wrong degeneracy, at fixed density (MoS2)
split, mass = materials[0][1], materials[0][2]
g_mos2 = g_effective(split)
shift_two = np.log(g_mos2 / 2)
shift_four = np.log(g_mos2 / 4)
true_n = grid_densities((mass, mass), split, -10.0).sum()
two_n = grid_densities((mass, mass), 2.0, -10.0 + shift_two).sum()
four_n = grid_densities((mass, mass), 0.0, -10.0 + shift_four).sum()
assert abs(two_n / true_n - 1) < 1e-4
assert abs(four_n / true_n - 1) < 1e-4
print(f"MoS2 Fermi-energy shift if g = 2 is used: {1e3 * KT * shift_two:+.2f} meV")
print(f"MoS2 Fermi-energy shift if g = 4 is used: {1e3 * KT * shift_four:+.2f} meV")

# A nonparabolic density of states common to both pairs cancels in the ratio
gap = 1.8                                               # rough, eV


def nonparabolic_integral(eta):
    return quad(lambda x: (1 + 2 * x * KT / gap) * expit(eta - x), 0, 60,
                epsabs=0, epsrel=1e-10, limit=200)[0]


near_np = nonparabolic_integral(-10.0)
far_np = nonparabolic_integral(-10.0 - split / KT)
assert abs(far_np / near_np / np.exp(-split / KT) - 1) < 1e-4
rise = near_np / np.log1p(np.exp(-10.0)) - 1
print(f"nonparabolic bands, rough gap {gap:.1f} eV: N1 rises by {100 * rise:.1f} %")
print(f"  g_eff from nonparabolic MoS2 bands = {2 * (1 + far_np / near_np):.4f}")

# Other valleys: extra degeneracy relative to the same N1 and band edge
q_mass, q_split = 0.8, 0.07                             # rough values
print(f"MoS2 Q valleys: 6, rough mass {q_mass:.1f} m0, "
      f"rough splitting {1e3 * q_split:.0f} meV")
for offset in (0.1, 0.2):
    extra = 6 * q_mass / mass * (np.exp(-offset / KT)
                                 + np.exp(-(offset + q_split) / KT))
    print(f"  Q edge {1e3 * offset:.0f} meV above K: adds {extra:.4f} to g_eff")
gamma_mass, gamma_offset = 3.0, 0.5                     # rough values
extra = 2 * gamma_mass / materials[1][2] * np.exp(-gamma_offset / KT)
print(f"WSe2 Gamma valley, rough mass {gamma_mass:.0f} m0, "
      f"{1e3 * gamma_offset:.0f} meV below K: adds {extra:.2g}")

for temperature in (77.0, 400.0):
    print(f"at {temperature:.0f} K: MoS2 g_eff = "
          f"{g_effective(0.003, temperature):.3f}, WSe2 g_eff - 2 = "
          f"{2 * np.exp(-0.46 / (K_B * temperature)):.2g}")
larger = 0.015
print(f"MoS2 at 300 K with splitting {1e3 * larger:.0f} meV: "
      f"g_eff = {g_effective(larger):.3f}")
print("tests ok")
```

Output:

```
temperature = 300 K, kT = 25.852 meV
MoS2 electrons: splitting = 3 meV, splitting/kT = 0.1160
  Boltzmann factor = 0.8904
  g_eff = 3.7809, g_eff - 2 = 1.78
  share of carriers in far pair = 47.1 %
  near-pair mass = 0.43 m0, N1 = 2.322e+12 cm^-2
  g_eff*N1 = 8.779e+12 cm^-2
  far-pair mass 0.46 m0: g_eff = 3.9051, g_eff - 2 = 1.91
  n = 1e+11 cm^-2: Fermi energy into band = -115.5 meV (Boltzmann -115.7)
    Boltzmann n/true n = 1.005, 2(1 + far/near) = 3.782
  n = 1e+12 cm^-2: Fermi energy into band = -54.7 meV (Boltzmann -56.2)
    Boltzmann n/true n = 1.056, 2(1 + far/near) = 3.792
  n = 1e+13 cm^-2: Fermi energy into band = 18.6 meV (Boltzmann 3.4)
    Boltzmann n/true n = 1.799, 2(1 + far/near) = 3.863
WSe2 holes: splitting = 460 meV, splitting/kT = 17.7936
  Boltzmann factor = 1.872e-08
  g_eff = 2.0000, g_eff - 2 = 3.74e-08
  share of carriers in far pair = 1.87e-06 %
  near-pair mass = 0.36 m0, N1 = 1.944e+12 cm^-2
  g_eff*N1 = 3.888e+12 cm^-2
  far-pair mass 0.54 m0: g_eff = 2.0000, g_eff - 2 = 5.62e-08
  n = 1e+11 cm^-2: Fermi energy into band = -94.3 meV (Boltzmann -94.6)
    Boltzmann n/true n = 1.013, 2(1 + far/near) = 2.000
  n = 1e+12 cm^-2: Fermi energy into band = -31.7 meV (Boltzmann -35.1)
    Boltzmann n/true n = 1.140, 2(1 + far/near) = 2.000
  n = 1e+13 cm^-2: Fermi energy into band = 64.4 meV (Boltzmann 24.4)
    Boltzmann n/true n = 4.702, 2(1 + far/near) = 2.000
MoS2 Fermi-energy shift if g = 2 is used: +16.46 meV
MoS2 Fermi-energy shift if g = 4 is used: -1.46 meV
nonparabolic bands, rough gap 1.8 eV: N1 rises by 2.9 %
  g_eff from nonparabolic MoS2 bands = 3.7809
MoS2 Q valleys: 6, rough mass 0.8 m0, rough splitting 70 meV
  Q edge 100 meV above K: adds 0.2488 to g_eff
  Q edge 200 meV above K: adds 0.0052 to g_eff
WSe2 Gamma valley, rough mass 3 m0, 500 meV below K: adds 6.6e-08
at 77 K: MoS2 g_eff = 3.273, WSe2 g_eff - 2 = 1.6e-30
at 400 K: MoS2 g_eff = 3.833, WSe2 g_eff - 2 = 3.2e-06
MoS2 at 300 K with splitting 15 meV: g_eff = 3.120
tests ok
```
